Phonon-assisted Auger recombination: from a threshold to a crossover temperature

Two conduction electrons and a hole meet. One electron fills the hole, and the other takes up the released energy and becomes hot. The Auger coefficient C is defined by the recombination rate per volume, R = C n² p, with electron density n and hole density p.

Conventions and premises: the bands are parabolic with a direct gap Eg. The masses are mc for electrons and mv for holes, with r = mc/mv < 1. Carriers follow Boltzmann statistics. Kinetic energies are counted from the band edges, and a hole's wavevector is minus that of the empty valence state. Where two signs are stacked, the upper one is for phonon emission and the lower one for phonon absorption.

At each "Predict", cover the lines below it and commit to an answer.


PROBLEM 1. What does the direct process cost?

Find the smallest initial kinetic energy Ea that allows the process without a phonon, and the resulting temperature factor.

Predict: can all three carriers start at rest?

Solution. No. Carriers at rest have zero total momentum, but the hot electron must carry the kinetic energy Eg, and so a nonzero momentum.

Let the initial momenta be p₁, p₂ (electrons) and p₃ (hole), and let K be their total kinetic energy. The hot electron has momentum P = p₁ + p₂ + p₃. The Cauchy–Schwarz inequality gives

K ≥ P² / [2(2mc + mv)],

with equality when all three velocities are equal. Energy conservation requires P²/(2mc) = Eg + K. Inserting this,

K ≥ mc (Eg + K)/(2mc + mv), hence K ≥ Ea = mc Eg/(mc + mv) = r Eg/(1 + r).

Every allowed triple carries at least Ea, and the cheapest one has the Boltzmann weight exp(−Ea/kT). We therefore model the direct coefficient as

C_d(T) = Cd0 exp(−Ea/kT),

with the prefactor Cd0 taken as independent of temperature.


PROBLEM 2. What must the phonon supply?

Put all three carriers at k = 0 and let one phonon of energy ħω < Eg take part. Find the wavevector it must supply.

Predict: is any initial kinetic energy still needed?

Solution. None is needed. The phonon supplies the missing momentum. Energy conservation fixes the hot electron's kinetic energy at Eg ∓ ħω, so its wavevector has the magnitude

q = √[2mc (Eg ∓ ħω)] / ħ.

The initial electrons and hole contribute no momentum, so the phonon supplies all of q. For ħω ≪ Eg both values approach

q₀ = √(2mc Eg) / ħ.

The threshold of Problem 1 is gone.


PROBLEM 3. How far off the energy shell is the detour?

The model keeps one second-order path. First the phonon scatters the hole from k = 0 to a wavevector of magnitude q. Then the Coulomb interaction recombines this hole with one electron and sends the other electron to the same wavevector. Find the energy denominators.

Predict: which has the larger denominator, emission or absorption?

Solution. After the first step the hole has gained ħ²q²/(2mv), and the phonon field has gained ±ħω. The hole energy is r times the energy of an electron with the same q, that is r(Eg ∓ ħω). The intermediate state therefore lies above the initial state by

r(Eg ∓ ħω) ± ħω = ΔE ± δ, with ΔE = r Eg and δ = (1 − r)ħω.

Emission has the larger denominator. We require δ < ΔE, so that neither denominator vanishes.

The detour energy is tied to the direct threshold: ΔE = (1 + r) Ea.

Let M(q) be the hole–phonon matrix element without its occupation factor, and V(q) the Coulomb matrix element, including exchange. Second-order perturbation theory gives an effective coupling of magnitude

|V M| √(N + 1) / (ΔE + δ) for emission,
|V M| √N / (ΔE − δ) for absorption,

where N is the number of phonons in the mode.


PROBLEM 4. Where does the coth come from?

Add the two rates for a thermal phonon population, in the limit δ ≪ ΔE and ħω ≪ Eg.

Predict: do we add amplitudes or squares?

Solution. We add squares, because emission and absorption end in different phonon states. By Fermi's golden rule each rate is proportional to the squared coupling times the density of final states. Both M and V, as well as this density, are evaluated at q₀. With N now the thermal mean 1/[exp(ħω/kT) − 1],

C_ph ∝ |V(q₀) M(q₀)|² [ (N + 1)/(ΔE + δ)² + N/(ΔE − δ)² ].

For δ ≪ ΔE the bracket becomes (2N + 1)/ΔE². Since 2N + 1 = coth(ħω/2kT),

C_ph(T) = C0 coth(ħω/2kT), with C0 ∝ |V(q₀) M(q₀)|²/ΔE².

C0 is the low-temperature limit, in which emission alone survives.


PROBLEM 5. Which process wins, and where?

Compare C_ph with C_d for kT ≤ Ea.

Predict: which one survives as T → 0?

Solution. The phonon-assisted one: C_d → 0 while C_ph → C0. To follow the competition upward in temperature, write b = 1/kT and differentiate the logarithm of the ratio:

d ln(C_d/C_ph)/db = −Ea + ħω/sinh(bħω).

Because sinh y > y for y > 0, the last term is smaller than kT. For kT ≤ Ea the derivative is therefore negative, and the ratio C_d/C_ph rises steadily with temperature.

If C_d exceeds C_ph at kT = Ea, there is exactly one crossing T_x below that point. Equating the coefficients gives

kT_x = Ea / ln[Cd0/C_ph(T_x)].

Below T_x the phonon-assisted process is the larger one; between T_x and Ea/k the direct process is. Notice that T_x stands on both sides, because C_ph itself depends on temperature.


PROBLEM 6. Apply it to an InGaAsP active layer

Treat a layer designed for emission at 1300 nm. Take its gap as the photon energy hc/λ, held fixed with temperature. The model parameters are all assumed:

mc = 0.06 mₑ and mv = 0.45 mₑ, with mₑ the free-electron mass
ħω = 35 meV
Cd0 = 10⁻²⁷ cm⁶/s
C0 = 3 × 10⁻³⁰ cm⁶/s

Find T_x and compare the two coefficients at 200 K and 300 K.

Solution, step 1: energies and wavevector.

Eg = 0.954 eV
Ea = 112 meV
ΔE = 127 meV
q₀ = 1.23 nm⁻¹

Predict: suppose you insert the value of C_ph at 300 K into the crossover formula and stop. If the true crossing lies below 300 K, is your answer too high or too low?

Step 2: solve for the crossing. The shortcut is too high. It overestimates C_ph, which shrinks the logarithm, and gives 247 K. Instead, start with C_ph = C0 and feed each temperature back into coth:

first estimate: 224 K
second: 238 K
third: 239 K
fourth: 239 K

Direct numerical solution gives T_x = 239 K. At kT = Ea the direct coefficient is the larger one, so the condition of Problem 5 is met and this is the only crossing in its range.

Step 3: look on both sides.

At 200 K: C_d = 1.49 × 10⁻³⁰ cm⁶/s, C_ph = 3.91 × 10⁻³⁰ cm⁶/s.
At 300 K: C_d = 1.30 × 10⁻²⁹ cm⁶/s, C_ph = 5.09 × 10⁻³⁰ cm⁶/s.

The phonon-assisted process leads at the lower temperature, and the direct process at the higher one.


PROBLEM 7. Were the denominators large enough?

Repeat the crossover with the two denominators of Problem 3 kept apart, leaving C0 and the quantities evaluated at q₀ unchanged.

Predict: the ratio ε = δ/ΔE is 0.239 here. At T_x, emission is more frequent than absorption. Does keeping ε raise or lower C_ph?

Solution. Replace coth(ħω/2kT) by

S(T) = (N + 1)/(1 + ε)² + N/(1 − ε)².

The larger emission denominator weakens the term with N + 1, while the smaller absorption denominator strengthens the term with N. At T_x the first change wins: S is 18.2 percent below the coth. The phonon-assisted coefficient is lower, so the direct process catches up at a lower temperature. Setting C_d = C0 S(T) moves the crossing from 239 K to 229 K.

For this model layer the coth formula thus places the crossover 10 K above the value obtained with separate denominators.